\section*{Balancing the orders of an attenuated phase-shifting grating}

\subsection*{Problem}

I image a line-space grating of pitch $p=20$ nm (wafer scale) at wavelength $\lambda=13.5$ nm with numerical aperture $\mathrm{NA}=0.55$. The mask is a thin-mask model. Its clear mirror stripes occupy a fraction $f$ of the period and reflect with amplitude $1$. Its absorber stripes reflect with amplitude $-r$, where $0\le r<1$ and the minus sign is a phase shift of $\pi$. The relative reflectance of the absorber is $R_a=r^2$. All mask widths below are divided by the reduction factor of the optics, so that they can be compared directly with wafer dimensions.

Two equally strong point poles, mutually incoherent, illuminate the mask from opposite sides. Their direction sines along the grating axis, at wafer scale, are $\mp\lambda/(2p)$. The pupil transmits every order inside the NA without aberration, and the image is formed in vacuum. The electric field is parallel to the lines, except in part (e).

\begin{enumerate}
\item[(a)] Which diffraction orders form the image?
\item[(b)] Which relation between $f$ and $r$ gives unit contrast? Which $r$ and $R_a$ does it require for equal lines and spaces on the mask, $f=1/2$?
\item[(c)] For $f=1/2$, compare the balanced mask with one whose absorber reflects nothing. I want the contrast, the logarithmic slope at the edge, and the dose that prints equal lines and spaces. An edge forms where the product of dose and intensity reaches a fixed threshold.
\item[(d)] The absorber now has an assumed relative reflectance $R_a=0.10$. Which clear widths restore unit contrast, and which of them needs the lower dose?
\item[(e)] What contrast remains in unpolarised light?
\end{enumerate}

\subsection*{Solution}

\paragraph{(a) Orders in the pupil.}
Order $m$ leaves the grating with its direction sine displaced by $m\lambda/p$. For the pole at $-\lambda/(2p)$ the sines are
\begin{equation}
s_m=\left(m-\tfrac12\right)\frac{\lambda}{p}.
\end{equation}
Orders $0$ and $+1$ therefore lie at $\mp s$, with
\begin{equation}
s=\frac{\lambda}{2p}=\frac{13.5\ \mathrm{nm}}{2\times 20\ \mathrm{nm}}=0.3375.
\end{equation}
This is below the NA, so both pass. The next orders, $-1$ and $+2$, lie at $\mp 3s=\mp 1.012$, which is outside the NA. All higher orders lie further out. I have exactly two beams from this pole, and by symmetry orders $0$ and $-1$ from the other.

The off-axis poles are needed here. Under normal incidence the first orders would sit at $\pm\lambda/p=\pm 0.6750$, outside the NA, and the zero order alone would give a uniform image.

\paragraph{(b) The balance condition.}
I put $x=0$ at the centre of a clear stripe and define the order amplitudes by
\begin{equation}
c_m=\frac1p\int_{-p/2}^{p/2}t(x)\,e^{-2\pi i m x/p}\,dx .
\end{equation}
The mask function $t(x)$ is a uniform background $-r$ plus a step of height $1+r$ over $|x|<fp/2$. The background contributes to $m=0$ and integrates to zero for every other order. Hence
\begin{equation}
c_0=f(1+r)-r,\qquad
c_1=c_{-1}=\frac{(1+r)\sin\pi f}{\pi}.
\end{equation}
With beams at direction sines $\mp\lambda/(2p)$, the field from the first pole at the focal plane is
\begin{equation}
E(x)=c_0e^{-i\pi x/p}+c_1e^{i\pi x/p},
\end{equation}
and its intensity is
\begin{equation}
I(x)=c_0^2+c_1^2+2c_0c_1\cos\frac{2\pi x}{p}.
\end{equation}
The second pole gives the complex conjugate field, hence the same intensity. I normalise the total source strength to one, so $I(x)$ is also the image from both poles. With $C=(I_{\max}-I_{\min})/(I_{\max}+I_{\min})$,
\begin{equation}
C=\frac{2|c_0c_1|}{c_0^2+c_1^2}
=1-\frac{(|c_0|-|c_1|)^2}{c_0^2+c_1^2}.
\end{equation}
The contrast is unity if and only if $|c_0|=|c_1|\neq0$. Since $c_1>0$ for $0<f<1$, there are two cases, $c_0=c_1$ and $c_0=-c_1$. Dividing each by $1+r$ gives
\begin{equation}
f-\frac{\sin\pi f}{\pi}=\frac{r}{1+r}
\qquad (c_0=c_1),
\end{equation}
\begin{equation}
f+\frac{\sin\pi f}{\pi}=\frac{r}{1+r}
\qquad (c_0=-c_1).
\end{equation}

For $f=1/2$ the first case reads $r/(1+r)=1/2-1/\pi$, so
\begin{equation}
r=\frac{\pi-2}{\pi+2}=0.222,\qquad
R_a=r^2=0.0493=4.9\,\%.
\end{equation}
The second case gives the reciprocal, $r=(\pi+2)/(\pi-2)=4.50$. That violates $r<1$, so the first value is the answer.

\paragraph{(c) Contrast, slope and dose at $f=1/2$.}
For a non-reflecting absorber, $r=0$, I have $c_0=1/2$ and $c_1=1/\pi$. The zero order is too strong, and
\begin{equation}
C_{\mathrm{dark}}=\frac{4\pi}{\pi^2+4}=0.906.
\end{equation}
The phase-shifted absorber light subtracts from $c_0$ and adds to $c_1$. At balance both reach
\begin{equation}
c_0=c_1=\frac{2}{\pi+2}=0.389,
\end{equation}
and $C=1$.

Equal printed lines and spaces require edges at $x=\pm p/4$. There the cosine vanishes and the intensity equals its mean,
\begin{equation}
\bar I=c_0^2+c_1^2 .
\end{equation}
Differentiating $\ln I$ at this point gives the magnitude of the logarithmic slope,
\begin{equation}
\left|\frac{d\ln I}{dx}\right|_{x=p/4}=\frac{2\pi}{p}\,C .
\end{equation}
With $p=20$ nm this is $0.285\ \mathrm{nm^{-1}}$ for the dark absorber and $0.314\ \mathrm{nm^{-1}}$ at balance.

The threshold fixes the product of dose and $\bar I$, so the required dose scales as $1/\bar I$. The two means are
\begin{equation}
\bar I_{\mathrm{dark}}=\frac14+\frac1{\pi^2}=0.351,\qquad
\bar I_{\mathrm{bal}}=\frac{8}{(\pi+2)^2}=0.303.
\end{equation}
The balanced mask needs $1.16$ times the dose of the dark-absorber mask. In this model the steeper edge is paid for with source light.

\paragraph{(d) Restoring balance with the clear width.}
The assumed reflectance gives
\begin{equation}
r=\sqrt{0.10}=0.316,\qquad \frac{r}{1+r}=0.240.
\end{equation}
If I keep $f=1/2$, then $c_0=(1-r)/2=0.342$ and $c_1=(1+r)/\pi=0.419$. The first order is now the stronger one, and the contrast is $0.980$.

I can correct this by changing $f$. The functions $f\mp\sin(\pi f)/\pi$ have derivatives $1\mp\cos\pi f$, which are positive for $0<f<1$, and both functions rise from $0$ to $1$. Each case therefore has one root. Solving numerically,
\begin{equation}
c_0=c_1:\quad f=0.554,\quad fp=11.1\ \mathrm{nm},
\end{equation}
\begin{equation}
c_0=-c_1:\quad f=0.122,\quad fp=2.43\ \mathrm{nm}.
\end{equation}
Both give $C=1$, but their mean intensities, $2c_1^2$, are $0.341$ and $0.0488$. Relative to the dark absorber at $f=1/2$, the required doses are $1.03$ and $7.20$. I choose the wider clear stripe.

The two images also differ in position. For $c_0=c_1$ the maximum lies at $x=0$, over the clear stripe. For $c_0=-c_1$ the cosine term changes sign, and the maximum moves to $x=p/2$, over the centre of the absorber.

Relative to $f=1/2$, the chosen mask widens the clear stripe by
\begin{equation}
\left(f-\tfrac12\right)p=1.08\ \mathrm{nm}.
\end{equation}
The printed lines and spaces can still be equal. The two-beam image is a sinusoid for any $f$, and the dose places its edges at $\pm p/4$. The mask width changes the two order amplitudes, and through them the contrast and the dose.

\paragraph{(e) Unpolarised light.}
I split the light into two incoherent halves, with the field parallel to the lines (TE) and in the plane of incidence (TM). In the thin-mask model both have the same $c_0$ and $c_1$. The beams arrive at angles $\mp\theta$ with $\sin\theta=s$. Their TE unit vectors are parallel. Their TM unit vectors enclose an angle $2\theta$, which multiplies the TM interference term by $\cos2\theta$. Averaging the intensities $|\mathbf E|^2$ gives the factor
\begin{equation}
\frac{1+\cos2\theta}{2}=\cos^2\theta=1-\left(\frac{\lambda}{2p}\right)^2=0.886.
\end{equation}
Thus
\begin{equation}
C_{\mathrm{unpol}}=\left[1-\left(\frac{\lambda}{2p}\right)^2\right]
\frac{2|c_0c_1|}{c_0^2+c_1^2}.
\end{equation}
The bracket does not depend on the mask, so the balance conditions of part (b) still maximise the contrast. The maximum is now $0.886$ instead of $1$. The mean intensity is unchanged, and so are the dose ratios.

\subsection*{Results}

The last column is the dose for equal printed lines and spaces, relative to the first row.

\begin{center}
\begin{tabular}{cccccc}
$R_a$ & clear width (nm) & $C$ (TE) & $C$ (unpolarised) & $\bar I$ & dose \\
\hline
0 & 10 & 0.906 & 0.803 & 0.351 & 1 \\
0.0493 & 10 & 1 & 0.886 & 0.303 & 1.16 \\
0.10 & 10 & 0.980 & 0.868 & 0.292 & 1.20 \\
0.10 & 11.1 & 1 & 0.886 & 0.341 & 1.03 \\
\end{tabular}
\end{center}

For equal mask lines and spaces the balanced absorber has $r=0.222$, or $4.9\,\%$ relative reflectance. For the brighter absorber of part (d), a clear width of $11.1$ nm restores the balance, and it does so at a lower dose than the balanced mask with $f=1/2$.